# What the large Curie constant of BaTiO3 says about its dipoles

A finite-temperature calculation of BaTiO3 begins with a choice of variable. Each cell may carry a dipole of fixed length that can only turn, or a soft displacement whose length also changes. The choice affects how much entropy a field can remove, and hence the heat released when a field increases the polarization at constant temperature. The Curie constant $C$ helps to decide, because it measures that entropy.

For dipoles of fixed length, independent except for a mean field, a saturated polarization of 26 uC/cm2 implies $C$ near 35000 K. The rough value for BaTiO3 is 150000 K. The excess points to displacive behaviour, in which polarization grows by a shift of soft ions and not by the alignment of ready-made dipoles. The inference is conditional: 26 uC/cm2 is a room-temperature value and not saturation, and correlations between rigid dipoles can also raise $C$.

## The Curie constant as an entropy cost

Let $\chi=P/(\epsilon_0E)$ at small field, with $\chi=C/(T-T_0)$ in the cubic phase. The Landau energy per volume is

$$G=\frac{T-T_0}{2\epsilon_0C}P^2+\text{higher powers of }P .$$

Minimizing $G-EP$ at small $P$ gives $E=(T-T_0)P/(\epsilon_0C)$, which is the stated susceptibility. If the higher coefficients do not depend on temperature, $S=-\partial G/\partial T$ at fixed $P$ gives, for a cell of volume $v$,

$$S(P)-S(0)=-\frac{vP^2}{2\epsilon_0C}. \tag{1}$$

A large $C$ therefore means that polarization costs little entropy. The question becomes how much entropy each kind of dipole must give up.

## Rigid dipoles

Take one dipole per cell, pointing up or down, with polarization $P_0$ when all are aligned. The moment is $P_0v$. In a mean field each dipole feels $E+\lambda P/\epsilon_0$, so that

$$P=P_0\tanh\!\left[\frac{P_0v}{kT}\left(E+\frac{\lambda P}{\epsilon_0}\right)\right].$$

At small field $\tanh y\approx y$. Multiplying by $T$ and collecting $P$ gives

$$P\left(T-\frac{\lambda P_0^2v}{\epsilon_0k}\right)=\frac{P_0^2v}{k}E .$$

Division by $\epsilon_0E$ yields the Curie–Weiss law with

$$C_{\rm rigid}=\frac{P_0^2v}{\epsilon_0k},\qquad T_0=\lambda C_{\rm rigid}. \tag{2}$$

The coupling $\lambda$ sets the transition temperature but drops out of $C$. This is what makes the comparison useful: no knowledge of the interaction strength is needed.

For a cell edge of 0.4 nm, $v=6.4\times10^{-29}$ m³, and

$$C_{\rm rigid}=\frac{(0.26)^2(6.4\times10^{-29})}{(8.854\times10^{-12})(1.381\times10^{-23})}\ \text{K}\approx35400\ \text{K}.$$

The ratio $R=C/C_{\rm rigid}$ is then $150000/35400=4.24$.

Other sets of directions change the estimate. If a dipole $\mu$ points along unit vectors $\mathbf n$, its zero-field response along $z$ is proportional to $\mu^2\langle n_z^2\rangle$, while $P_0=\mu n_{\rm sat}/v$, with $n_{\rm sat}$ the largest available $n_z$. Hence (2) acquires the factor $\langle n_z^2\rangle/n_{\rm sat}^2$. For eight sites along the cube diagonals, with a tetragonal phase that uses the four of positive $n_z$, the factor is $(1/3)/(1/3)=1$. That phase is imposed here: an isotropic mean field would order all three components alike, but the polarization along $z$ would be the same. For six sites along the axes, or for free rotation, it is $1/3$, and the expected constant drops to 11800 K. The figure of 35000 K thus belongs to two-site or eight-site dipoles.

Electrons also polarize, but this does not spoil the Curie constant in (2). Let the bare dipoles give $P_b m$, where $m$ is their mean alignment, and let the electrons add $\epsilon_0\chi_eF$ in the local field $F=E+\lambda P/\epsilon_0$. Solving for $P$ gives

$$P=d\,(P_bm+\epsilon_0\chi_eE),\qquad d=\frac1{1-\lambda\chi_e}.$$

Since $1+\lambda\chi_ed=d$, the local field is $F=d\,(E+\lambda P_bm/\epsilon_0)$. With $m=P_bvF/(kT)$, the dipolar part of the polarization is

$$dP_bm=\frac{(dP_b)^2v}{k(T-T_0)}E,\qquad T_0=\frac{\lambda dP_b^2v}{\epsilon_0k}.$$

The same factor $d$ enlarges the saturated polarization and the coupling to the applied field. The Curie constant in (2) keeps its form with the dressed value $P_0=dP_b$, while the transition temperature becomes $T_0=\lambda C_{\rm rigid}/d$. The electrons also add a constant background $d\chi_e$ to $\chi$.

## One site model with both limits

Let a displacement $u$ in each cell have the energy

$$V(u)=\tfrac12Au^2+\tfrac14Bu^4,\qquad B>0,$$

and couple to the mean displacement of the others with strength $J>0$. A negative $A$ gives two wells, hence a local dipole even without the neighbours. A positive $A$ gives a single well, and polarization then needs $J>A$. With effective charge $Z$, $P=Z\langle u\rangle/v$. The force on a site is $J\langle u\rangle+ZE$, and its linear response in classical statistics is

$$\langle u\rangle=\frac{\langle u^2\rangle}{kT}\,(J\langle u\rangle+ZE).$$

Define the thermal stiffness $\kappa(T)=kT/\langle u^2\rangle$, with the average taken at zero force. Then

$$(\kappa-J)\langle u\rangle=ZE,\qquad \chi=\frac{Z^2}{\epsilon_0v(\kappa-J)} .$$

The transition lies at $\kappa(T_0)=J$. Writing $\kappa-J\approx s(T-T_0)$ with $s=d\kappa/dT$ at $T_0$ gives $C=Z^2/(\epsilon_0vs)$.

At zero temperature all cells share one displacement, and the energy per cell is $V(u)-Ju^2/2$. Its minimum satisfies $(A-J)u+Bu^3=0$, so $u_0^2=(J-A)/B$. Inserting $P_0=Zu_0/v$ in (2) and dividing,

$$R=\frac{C}{C_{\rm rigid}}=\frac{k}{s\,u_0^2}. \tag{3}$$

The charge and the volume have cancelled. What remains is how fast heat stiffens the site, compared with the size of the ordered displacement.

**Deep double well.** For $A<0$ and $|A|\gg J$, the displacement sits near $\pm u_0$ at all relevant temperatures. Then $\langle u^2\rangle\approx u_0^2$, $\kappa\approx kT/u_0^2$, $s=k/u_0^2$, and $R\to1$. This is the rigid dipole again.

**Single well near instability.** For $A>0$, set $u=x\sqrt{kT/A}$ and $g=BkT/A^2$. The Boltzmann weight is $e^{-x^2/2-gx^4/4}$. The Gaussian averages of $x^2,x^4,x^6,x^8,x^{10}$ are 1, 3, 15, 105, 945. Expanding numerator and denominator in $g$,

$$\langle x^2\rangle=\frac{1-\frac{15}{4}g+\frac{945}{32}g^2}{1-\frac34g+\frac{105}{32}g^2}=1-3g+24g^2+\dots$$

Since $\kappa=A/\langle x^2\rangle$, and the inverse of the series is $1+3g+(9-24)g^2$,

$$\kappa=A\,(1+3g-15g^2+\dots),\qquad s=\frac{Bk}{A}(3-30g+\dots).$$

Let $\delta=(J-A)/A$ be small. The condition $\kappa=J$ reads $3g-15g^2=\delta$, so $g=\delta/3$ to leading order. With $u_0^2=A\delta/B$, equation (3) gives

$$R=\frac1{\delta(3-30g)}\approx\frac{1+10g}{3\delta}=\frac{A}{3(J-A)}+\frac{10}{9}. \tag{4}$$

The ratio grows without bound as the coupling only just overcomes the restoring force.

The entropy shows why. A mean displacement $q$ in a single well raises the local curvature from $A$ to $V''(q)=A+3Bq^2$. A classical oscillator has an entropy $-\tfrac k2\ln(\text{curvature})$ plus terms independent of the curvature, so the loss is

$$\frac k2\ln\!\left(1+\frac{3Bq^2}{A}\right)\approx\frac{3Bk}{2A}q^2=\frac{s\,q^2}{2}$$

at leading order. Inserting $P=Zq/v$ and $C=Z^2/(\epsilon_0vs)$ in (1) gives the same $sq^2/2$. The polarized ion rattles in a slightly narrower space, and that is the whole cost at this order. A rigid dipole, by contrast, must give up its choice between two positions.

## Between the limits

Evaluating $\langle u^2\rangle$ by quadrature gives these ratios:

| $A/J$ | $R$ |
|---:|---:|
| −200 | 0.985 |
| −5 | 0.666 |
| −1 | 0.732 |
| 0 | 0.914 |
| 0.5 | 1.280 |
| 0.8 | 2.335 |
| 0.9 | 4.039 |
| 0.95 | 7.401 |

At $A/J=0.9$, equation (4) gives $3.00+1.11=4.11$, within 2% of the quadrature.

The ratio does not rise steadily from the rigid limit; it first dips below 1. The start of the dip follows from an identity. Integration by parts gives $\langle uV'(u)\rangle=kT$, or $-|A|\langle u^2\rangle+B\langle u^4\rangle=kT$. Near a deep well at $u_w^2=|A|/B$ the curvature is $2|A|$, so the variance of $u^2$ is about $4u_w^2kT/(2|A|)=2kT/B$. Writing $\langle u^4\rangle=\langle u^2\rangle^2+2kT/B$ and solving to first order in $kT$,

$$\langle u^2\rangle\approx\frac{|A|}B-\frac{kT}{|A|},\qquad \kappa\approx\frac{BkT}{|A|}\left(1+\frac{BkT}{A^2}\right).$$

At $T_0$, $BkT_0\approx|A|J$, so $s\approx(Bk/|A|)(1+2J/|A|)$. The ordered amplitude is also enlarged by the neighbours, to $u_0^2=(|A|/B)(1+J/|A|)$. Both factors lower (3), and $R\approx1-3J/|A|$. At $A/J=-200$ this is 0.985, as in the table.

The ratio was tested at $A/J=-200,-50,-20,-10,-5,-3,-2,-1,-0.5$ and 0, and it stayed below 1 at each. In this one-component mean-field family, a ratio above 1 therefore indicates a single local well. If 26 uC/cm2 is taken for now as the saturated polarization, the value 4.24 is matched at $A/J=0.906$: the restoring force cancels about nine tenths of the coupling. There $kT_0$ is 15 times the depth $(J-A)^2/(4B)$ of the uniform well. For rigid dipoles $kT_0=Ju_0^2$ is twice the energy $Ju_0^2/2$ gained by alignment. A transition temperature far above the energy gained by ordering is another face of the low entropy cost.

With three components and an isotropic $V$, the factor 3 in the leading term of (4) becomes 5. The first correction to $\langle x_z^2\rangle$ is $-\tfrac g4(\langle x_z^2r^4\rangle-\langle x_z^2\rangle\langle r^4\rangle)=-\tfrac g4(35-15)=-5g$, where $r$ is the length of the three-component $x$. On the same assumption of saturation, the match then moves to $A/J=0.949$, again a single well near instability.

## The polarization is not saturated

Equation (2) needs the saturated polarization, whereas 26 uC/cm2 refers to 300 K. The rigid model can be corrected by its own rules. With $T_0=390$ K, its alignment at 300 K solves

$$m=\tanh\!\left(\frac{390}{300}m\right),\qquad m=0.752 .$$

The saturated value becomes $26/0.752=34.6$ uC/cm2. Since $C_{\rm rigid}$ grows as the square, it becomes $35400/0.752^2\approx62600$ K, and the ratio falls from 4.24 to 2.40. To reach 150000 K, rigid dipoles would need a saturated polarization of $26\sqrt{4.24}=53.5$ uC/cm2.

The one-component site model must also be corrected by its own rules. Solving for its mean displacement at $T/T_0=300/390$, and requiring 26 uC/cm2 there, moves the match from $A/J=0.906$ to 0.51. The displacement at 300 K is then 0.553 of its zero-temperature value, so the saturated polarization is about 47 uC/cm2 and $R=1.29$. The local well is still single, but it is no longer close to instability. At this $T/T_0$, a displacement in a single local well has lost more of its polarization than a rigid dipole has, and much of the apparent excess in this model comes from that loss.

A Landau energy with a first-order transition gives a second estimate. Let

$$G=\tfrac12\alpha P^2+\tfrac14\beta P^4+\tfrac16\gamma P^6,\qquad \alpha=\frac{T-T_0}{\epsilon_0C},\quad\beta<0 .$$

At the transition temperature $T_c$, both $G$ and $\partial G/\partial P$ vanish at the polarized minimum. With $y=P^2$ these conditions are $\alpha+\beta y/2+\gamma y^2/3=0$ and $\alpha+\beta y+\gamma y^2=0$. Subtraction gives $y=-3\beta/(4\gamma)$, and then $\alpha(T_c)=3\beta^2/(16\gamma)$. Taking $T_c-T_0=10$ K and requiring 26 uC/cm2 at 300 K fixes $\beta=-1.12\times10^9$ J m⁵/C⁴ and $\gamma=3.15\times10^{10}$ J m⁹/C⁶. The polarization jumps to 16.4 uC/cm2 at $T_c$ and extrapolates to 34.1 uC/cm2 at 0 K, which gives $R=2.47$. The extrapolation keeps the tetragonal phase and classical statistics down to 0 K, so it is a scale for saturation and not a prediction.

The entropy comparison avoids this extrapolation on the Landau side. At 300 K and 26 uC/cm2, equation (1) gives a loss of $k/(2R)$ with the uncorrected $R=4.24$, or $0.118\,k$ per cell. Rigid dipoles with $m=0.752$ lose

$$\frac k2\big[(1+m)\ln(1+m)+(1-m)\ln(1-m)\big]=0.318\,k ,$$

and fully aligned ones lose $k\ln2=0.693\,k$. At the same polarization and temperature, the rigid model therefore overstates the entropy change by a factor of 2.7 relative to the Landau value, which assumes that the higher coefficients do not depend on temperature. That is the price of treating the dipoles as both rigid and independent.

## Rigid dipoles that imitate the result

The argument has so far excluded correlations beyond the mean field. Suppose rigid two-site dipoles are coupled along chains by an energy $-Ks_is_{i+1}$, with $s_i=\pm1$, while a mean field $J_\perp$ acts between chains. In a long chain $\langle s_0s_j\rangle=t^{|j|}$ with $t=\tanh(K/kT)$, so the response of one dipole is multiplied by

$$\sum_{j=-\infty}^{\infty}t^{|j|}=\frac{1+t}{1-t}=e^{2K/kT}.$$

The inverse susceptibility is proportional to $kTe^{-2K/kT}-J_\perp$. Its slope is $k\,e^{-2K/kT}(1+2K/kT)$, compared with $k$ for independent dipoles. At $T_0$, therefore,

$$\frac{C}{C_{\rm rigid}}=\frac{e^x}{1+x},\qquad x=\frac{2K}{kT_0}.$$

A ratio of 4.24 requires $x=2.77$, or $K=46.6$ meV against $kT_0=33.6$ meV. The correlation sum $e^x$ is then 16 dipoles. This is not an extreme coupling, so a large local Curie constant does not by itself prove displacive behaviour.

The two cases differ in the shape of $1/\chi$. With $K$ held fixed, the chain's slope at $T_0+100$ K is 1.50 times its value at $T_0$, because heating breaks the correlations. In the matched one-component site model the corresponding factor is 0.95. Both matches take 26 uC/cm2 as saturated; if each model sets its own order at 300 K, the factors become 1.45 and 0.90. A nearly straight $1/\chi$ over 100 K therefore favours the displacive reading over this particular chain model.

## The model beside the real crystal

The inputs are rough but typical of bulk BaTiO3, whose transition is first order and coupled to strain. The site model has a continuous transition and a rigid cage, so its $A/J$ is an illustration and not a fitted property. For independent two-site or eight-site dipoles, the largest correction estimated here is that for saturation, which takes the ratio from 4.24 to 2.40.

Thermal expansion comes next. Let $\eta$ be the volume strain, $M$ the bulk modulus, $Q$ the hydrostatic electrostriction and $\theta$ the volume expansion coefficient. Apart from constants, the $T$-dependent energy is $\tfrac12a_VTP^2-MQ\eta P^2+\tfrac12M(\eta-\theta T)^2$. Minimizing over $\eta$ gives $\eta=\theta T+QP^2$, and the coefficient of $TP^2/2$ becomes $a_V-2MQ\theta$. This is the slope $1/(\epsilon_0C)$ seen in a free crystal, so the constant-volume value $C_V$ obeys

$$\frac1{C_V}=\frac1C+2\epsilon_0MQ\theta .$$

With rough values $M=130$ GPa, $Q=0.02$ m⁴/C² and $\theta=3\times10^{-5}$ K⁻¹, $C_V\approx124000$ K. The ratio to the saturation-corrected rigid value is then about 2.

Quantum statistics matter less. For a local mode of rough energy $\hbar\omega=25$ meV, $\langle u^2\rangle$ is proportional to $\coth(\hbar\omega/2kT)$. Its growth with temperature is $(y/\sinh y)^2=0.955$ of the classical rate, with $y=\hbar\omega/(2kT_0)$. In a single well the stiffness is $A+3B\langle u^2\rangle$ at leading order, so $s$ falls by the same factor and $C$ rises by about 5%. This estimate holds only near instability. If 25 meV is the quantum of the harmonic part of the well, the full quantum anharmonic site gives a factor of 0.94 at $A/J=0.906$ but 0.87 at $A/J=0.51$, where $C$ rises by about 15%, close in size to the thermal-expansion correction. The factor also falls quickly for a stiffer mode, to 0.79 for 50 meV at $A/J=0.906$.

What survives is an excess of about two over independent two-site or eight-site dipoles, and a larger one over six-site dipoles, whose constant is a third as large at the same saturated polarization. That is evidence against independent rigid dipoles. It is consistent with a variable whose length can change, but correlated rigid dipoles could supply the same factor. It does not exclude local off-centre displacements, and diffuse X-ray scattering from BaTiO3 does indicate displacements correlated along chains. A calculation that must reproduce both should keep a continuous displacement and its correlations; a lattice of independent fixed dipoles in a mean field gives too small a Curie constant and, by the Landau estimate above, too large an entropy change. Most of the computed values are collected in the numerical output below.

## Values computed for the example and the checks

```
Cell edge (rough): 0.40 nm; volume 0.0640 nm^3
Polarization at 300 K (rough): 26.0 uC/cm2
Observed Curie constant (rough): 150000 K
T0 (rough): 390 K; Tc - T0 (rough): 10 K
Dipole moment per cell: 1.664e-29 C m
Moment / (e x 1 nm): 0.1039
C_rigid, two-site: 35391 K
C_rigid, eight-site tetragonal: 35391 K
C_rigid, six-site: 11797 K
C_rigid, freely turning: 11797 K
Ratio R = C/C_rigid: 4.24
P0 needed for rigid C = observed: 53.5 uC/cm2
Dressed test: P0 0.2600 C/m^2, C 35391 K
Rigid mean-field order m at 300 K: 0.752
Rigid P0 corrected for m: 34.6 uC/cm2
C_rigid corrected for m: 62574 K
Ratio after this correction: 2.40
Landau beta: -1.124e+09 J m^5/C^4; gamma: 3.145e+10 J m^9/C^6
Landau P just below Tc: 16.4 uC/cm2
Landau P extrapolated to 0 K: 34.1 uC/cm2
Ratio R with that P: 2.47
Entropy loss per cell at 300 K, Landau: 0.118 k
Entropy loss, rigid dipoles at m: 0.318 k
Entropy loss, rigid dipoles saturated: 0.693 k
Site model A/J = -200.00: R = 0.985
Site model A/J =   -5.00: R = 0.666
Site model A/J =   -1.00: R = 0.732
Site model A/J =    0.00: R = 0.914
Site model A/J =    0.50: R = 1.280
Site model A/J =    0.80: R = 2.335
Site model A/J =    0.90: R = 4.039
Site model A/J =    0.95: R = 7.401
A/J matching R, one component: 0.906
A/J matching R, three components: 0.949
Matched model, kT0 / uniform well depth: 14.9
Matched model, slope of 1/chi at T0+100 K / at T0: 0.951
Chain x = 2K/kT0 imitating R: 2.772
Chain coupling K: 46.6 meV
Thermal energy kT0: 33.6 meV
Chain correlation sum exp(x) at T0: 16.0 dipoles
Chain, slope of 1/chi at T0+100 K / at T0: 1.497
Hydrostatic electrostriction (rough): 0.020 m^4/C^2
Bulk modulus (rough): 130 GPa
Volume expansion (rough): 3.0e-05 1/K
Curie constant at constant volume: 124256 K
Constant-volume C / C_rigid: 3.51
Constant-volume C / m-corrected C_rigid: 1.99
Local mode quantum (rough): 25 meV
Quantum factor on thermal stiffening at T0: 0.955
```
